**Piezoresistance of p-type silicon for current along [110]**

The program tests the longitudinal coefficient (p11 + p12 + p44)/2 and the transverse coefficient (p11 + p12 − p44)/2 for a bar in the (001) plane. Here p11, p12 and p44 are the piezoresistance coefficients in cube axes, and p44 multiplies the tensor shear stress. Random fourth-rank tensors, averaged over the 48 operations of the cube, are asserted to obey the three-constant law. The closed formulas are compared with direct projections of the resistivity change, both along [110] and at whole-degree angles from 0 to 90 degrees. Inversion of the full resistivity matrix confirms the conductivity along [110] under longitudinal and transverse loads. With Smith's data the output gives 71.8 and −66.3 in 10⁻¹¹ per pascal, or 115.0 and −106.2 Å³/eV. At a stress of 0.0005 eV/Å³ the resistivity changes by +5.75 % under longitudinal tension and −5.31 % under transverse tension, but by only +0.44 % when both act together.

## Check in Python

```python
# Result under test: for current along [110] in the (001) plane of a cubic
# crystal, the piezoresistance coefficients are
#   longitudinal (stress along [110]):  (p11 + p12 + p44)/2
#   transverse   (stress along [1-10]): (p11 + p12 - p44)/2
# p11, p12, p44: coefficients in cube axes, with
#   d_rho_xx/rho0 = p11*s_xx + p12*(s_yy + s_zz), d_rho_xy/rho0 = p44*s_xy,
# where s_ij is the stress tensor (tension positive), rho0 the unstressed
# resistivity. Numbers are handled in angstrom^3/eV.
from itertools import permutations, product
import numpy as np
from scipy.constants import e, angstrom

PA_PER_EV_A3 = e / angstrom**3          # pascals in one eV/angstrom^3
smith = np.array([6.6, -1.1, 138.1])    # input data, 1e-11 per pascal
p11, p12, p44 = smith * 1e-11 * PA_PER_EV_A3


def cubic_response(stress, a, b, c):
    """Relative resistivity change from the three-constant cubic law."""
    change = c * stress
    for i in range(3):
        change[i, i] = a * stress[i, i] + b * (np.trace(stress) - stress[i, i])
    return change


def coefficient(current, pull):
    """Change along the current per unit uniaxial stress along pull."""
    return current @ cubic_response(np.outer(pull, pull), p11, p12, p44) @ current


# Cubic symmetry: average random tensors over all 48 operations and compare
# their action on a random stress with the three-constant law.
operations = []
for order in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        operations.append(np.diag(signs) @ np.eye(3)[list(order)])
assert len(operations) == 48
rng = np.random.default_rng(4)
constants = []
for trial in range(3):
    raw = rng.normal(size=(3, 3, 3, 3))
    raw = raw + raw.transpose(1, 0, 2, 3)
    raw = raw + raw.transpose(0, 1, 3, 2)
    mean = sum(np.einsum('ai,bj,ck,dl,ijkl->abcd', g, g, g, g, raw,
                         optimize=True) for g in operations) / 48
    abc = (mean[0, 0, 0, 0], mean[0, 0, 1, 1], 2 * mean[0, 1, 0, 1])
    stress = rng.normal(size=(3, 3))
    stress = stress + stress.T
    direct = np.einsum('ijkl,kl->ij', mean, stress)
    assert np.allclose(direct, cubic_response(stress, *abc), atol=1e-11)
    constants.append(abc)
# The three constants are independent of one another.
assert np.linalg.matrix_rank(np.array(constants), tol=1e-6) == 3

# Main result: closed formulas against the full tensor contraction.
along = np.array([1, 1, 0]) / np.sqrt(2)
across = np.array([1, -1, 0]) / np.sqrt(2)
normal = np.array([0, 0, 1.0])
half_sum = (p11 + p12) / 2
half_shear = p44 / 2
p_long = half_sum + half_shear
p_trans = half_sum - half_shear
direct_long = coefficient(along, along)
direct_trans = coefficient(along, across)
assert np.isclose(p_long, direct_long, rtol=1e-12)
assert np.isclose(p_trans, direct_trans, rtol=1e-12)
assert np.isclose(coefficient(along, normal), p12, rtol=1e-12)
long_pa = p_long / PA_PER_EV_A3 * 1e11
trans_pa = p_trans / PA_PER_EV_A3 * 1e11
assert abs(long_pa - 71.8) < 0.05 and abs(trans_pa + 66.3) < 0.05

# Turning the bar in the plane: angular formulas, constant sum, extremum.
angles = np.radians(np.arange(0, 91))
anisotropy = p11 - p12 - p44
scan_long, scan_trans = [], []
for phi in angles:
    n = np.array([np.cos(phi), np.sin(phi), 0])
    t = np.array([-np.sin(phi), np.cos(phi), 0])
    scan_long.append(coefficient(n, n))
    scan_trans.append(coefficient(n, t))
scan_long, scan_trans = np.array(scan_long), np.array(scan_trans)
swing = anisotropy / 2 * np.cos(2 * angles)**2
assert np.allclose(scan_long, p_long + swing, atol=1e-10)
assert np.allclose(scan_trans, p_trans - swing, atol=1e-10)
assert np.allclose(scan_long + scan_trans, p11 + p12, atol=1e-10)
best_long = int(np.argmax(scan_long))
best_trans = int(np.argmin(scan_trans))
assert best_long == 45 and best_trans == 45

# Worked stress; conductivity from inversion of the whole resistivity matrix.
load = 5e-4                              # eV/angstrom^3, chosen
for pull, value in ((along, p_long), (across, p_trans)):
    for sign in (1, -1):
        rho = np.eye(3) + cubic_response(sign * load * np.outer(pull, pull),
                                         p11, p12, p44)
        assert abs(across @ rho @ along) < 1e-13   # no sideways field
        sigma_along = along @ np.linalg.inv(rho) @ along
        assert np.isclose(sigma_along, 1 / (1 + sign * load * value), rtol=1e-12)
# Away from the symmetry directions a sideways field does appear.
n = np.array([np.cos(np.pi / 8), np.sin(np.pi / 8), 0])
t = np.array([-np.sin(np.pi / 8), np.cos(np.pi / 8), 0])
assert abs(t @ cubic_response(load * np.outer(n, n), p11, p12, p44) @ n) > 1e-3

rho_pressed = np.eye(3) + cubic_response(-load * np.outer(along, along),
                                         p11, p12, p44)
gain = along @ np.linalg.inv(rho_pressed) @ along - 1
both = cubic_response(load * (np.outer(along, along) + np.outer(across, across)),
                      p11, p12, p44)
both_change = along @ both @ along
assert np.isclose(both_change, load * (p11 + p12), rtol=1e-10)
assert gain > 0

print(f"input p11 = {smith[0]:.1f} e-11 per Pa")
print(f"input p12 = {smith[1]:.1f} e-11 per Pa")
print(f"input p44 = {smith[2]:.1f} e-11 per Pa")
print(f"1 eV/angstrom^3 = {PA_PER_EV_A3:.5e} Pa")
print(f"half-sum (p11+p12)/2 = {half_sum:.3f} angstrom^3/eV")
print(f"half-shear p44/2 = {half_shear:.3f} angstrom^3/eV")
print(f"anisotropy p11-p12-p44 = {anisotropy:.3f} angstrom^3/eV")
print(f"longitudinal [110], formula = {p_long:.3f} angstrom^3/eV")
print(f"longitudinal [110], tensor contraction = {direct_long:.3f} angstrom^3/eV")
print(f"transverse [1-10], formula = {p_trans:.3f} angstrom^3/eV")
print(f"transverse [1-10], tensor contraction = {direct_trans:.3f} angstrom^3/eV")
print(f"longitudinal, converted = {long_pa:.1f} e-11 per Pa")
print(f"transverse, converted = {trans_pa:.1f} e-11 per Pa")
print(f"shear share of longitudinal value = {100 * half_shear / p_long:.1f} %")
print(f"sum longitudinal + transverse = {p_long + p_trans:.3f} angstrom^3/eV")
print(f"angle of largest longitudinal value = {best_long} degrees from [100]")
print(f"angle of most negative transverse value = {best_trans} degrees from [100]")
print(f"chosen stress = {load:.4f} eV/angstrom^3")
print(f"resistivity change, longitudinal tension = {100 * load * p_long:+.2f} %")
print(f"resistivity change, transverse tension = {100 * load * p_trans:+.2f} %")
print(f"resistivity change, equal tension on both = {100 * both_change:+.2f} %")
print(f"resistivity change, longitudinal compression = {-100 * load * p_long:+.2f} %")
print(f"conductivity change, longitudinal compression = {100 * gain:+.2f} %")
print("no test failed")
```

Output:

```
input p11 = 6.6 e-11 per Pa
input p12 = -1.1 e-11 per Pa
input p44 = 138.1 e-11 per Pa
1 eV/angstrom^3 = 1.60218e+11 Pa
half-sum (p11+p12)/2 = 4.406 angstrom^3/eV
half-shear p44/2 = 110.630 angstrom^3/eV
anisotropy p11-p12-p44 = -208.924 angstrom^3/eV
longitudinal [110], formula = 115.036 angstrom^3/eV
longitudinal [110], tensor contraction = 115.036 angstrom^3/eV
transverse [1-10], formula = -106.224 angstrom^3/eV
transverse [1-10], tensor contraction = -106.224 angstrom^3/eV
longitudinal, converted = 71.8 e-11 per Pa
transverse, converted = -66.3 e-11 per Pa
shear share of longitudinal value = 96.2 %
sum longitudinal + transverse = 8.812 angstrom^3/eV
angle of largest longitudinal value = 45 degrees from [100]
angle of most negative transverse value = 45 degrees from [100]
chosen stress = 0.0005 eV/angstrom^3
resistivity change, longitudinal tension = +5.75 %
resistivity change, transverse tension = -5.31 %
resistivity change, equal tension on both = +0.44 %
resistivity change, longitudinal compression = -5.75 %
conductivity change, longitudinal compression = +6.10 %
no test failed
```
